# How a 0.1 eV Barrier Error Changes a Classical Hopping Rate: a program that tests the result

```python
"""
Result under test: a barrier error delta changes a classical hopping rate
by F = exp(|delta| / kT), if the well and the prefactor stay the same.
For |delta| = 0.1 eV: F is about 48 at 300 K and 3.2 at 1000 K.

Model: V(x) = A u + B u^2, u = sin^2(pi x / a); the barrier is A + B.
The curvature at the well bottom depends on A only, so B changes the barrier
but not the attempt frequency. B also changes the curvature at the top, which
does not enter the flux rate but matters under strong friction.
T: temperature, kT: thermal energy in eV, m: mass, a: site spacing.
Rates are one-way: crossings per second through one chosen barrier.
The lengths assume that the particle settles in the next well after each
crossing, so that every crossing is a separate hop.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

KB = const.k / const.e            # eV/K
MASS = 16 * const.atomic_mass     # kg
SPACING = 3e-10                   # m
A = 1.0                           # eV
DELTA = 0.1                       # eV
TEMPS = (300.0, 1000.0)           # K
TIME = 1e6                        # s


def potential(q, a_coef, b_coef):
    """Energy in eV at q = x / a."""
    u = np.sin(np.pi * q) ** 2
    return a_coef * u + b_coef * u ** 2


def flux_rate(temp, a_coef=A, b_coef=0.0):
    """One-way equilibrium flux through the barrier top, per particle."""
    kt = KB * temp
    v_thermal = np.sqrt(kt * const.e / MASS)
    upward = quad(lambda s: s * np.exp(-s * s / 2), 0, 12)[0]
    norm = quad(lambda s: np.exp(-s * s / 2), -12, 12, points=[0])[0]
    well = quad(lambda q: np.exp(-potential(q, a_coef, b_coef) / kt),
                -0.5, 0.5, points=[0], epsabs=1e-13, epsrel=1e-11)[0]
    top = np.exp(-potential(0.5, a_coef, b_coef) / kt)
    return v_thermal * upward / norm * top / (SPACING * well)


def error_factor(temp):
    return np.exp(DELTA / (KB * temp))


# Attempt frequency from a finite-difference curvature of the well
h = 1e-3
curvature = 2 * potential(h, A, 0.0) / h ** 2 * const.e / SPACING ** 2
nu = np.sqrt(curvature / MASS) / (2 * np.pi)

print(f"Model: A = {A:.1f} eV, mass = 16 u, a = {SPACING*1e10:.1f} angstrom")
print(f"Barrier error: {DELTA:.1f} eV")
print(f"Boltzmann constant: {KB:.6e} eV/K")
print(f"Attempt frequency: {nu:.3e} 1/s")

measured = {}
for temp in TEMPS:
    kt = KB * temp
    factor = error_factor(temp)
    k_mid = flux_rate(temp)
    k_high = flux_rate(temp, b_coef=DELTA)
    k_low = flux_rate(temp, b_coef=-DELTA)
    measured[temp] = k_mid / k_high

    # The well integral changes slightly with B: below 1.5 percent here
    assert abs(k_mid / k_high / factor - 1) < 0.015
    assert abs(k_low / k_mid / factor - 1) < 0.015

    # Leading-order change of the well integral; next order is about kT/A
    shift = np.log(k_mid / k_high) - DELTA / kt
    shift_formula = -0.75 * DELTA * kt / A ** 2
    assert abs(shift / shift_formula - 1) < 0.15

    # Harmonic rate; anharmonic correction is about kT/(4A)
    k_harmonic = nu * np.exp(-A / kt)
    assert abs(k_mid / k_harmonic - 1) < 0.03

    # Scaling the whole cosine also changes the attempt frequency
    scaled = k_mid / flux_rate(temp, a_coef=A + DELTA)
    scaled_formula = factor * np.sqrt(A / (A + DELTA))
    assert abs(scaled / scaled_formula - 1) < 0.005
    assert abs(scaled / factor - 1) > 0.04

    # Barrier error that changes the rate by a factor of two
    tolerance = kt * np.log(2)
    root = brentq(lambda b: np.log(k_mid / flux_rate(temp, b_coef=b))
                  - np.log(2), 0.0, 0.2)
    assert abs(root / tolerance - 1) < 0.01

    print(f"--- T = {temp:.0f} K ---")
    print(f"kT: {kt:.5f} eV")
    print(f"delta/kT: {DELTA/kt:.4f}")
    print(f"F = exp(delta/kT): {factor:.3f}")
    print(f"Flux ratio, barrier 1.0 to 1.1 eV: {k_mid/k_high:.3f}")
    print(f"Flux ratio, barrier 0.9 to 1.0 eV: {k_low/k_mid:.3f}")
    print(f"ln(Z ratio), quadrature: {shift:.5f}")
    print(f"ln(Z ratio), leading order: {shift_formula:.5f}")
    print(f"Harmonic rate, 1.0 eV: {k_harmonic:.3e} 1/s")
    for name, k in (("0.9", k_low), ("1.0", k_mid), ("1.1", k_high)):
        length = np.sqrt(2 * k * SPACING ** 2 * TIME) * 1e9
        print(f"Barrier {name} eV: rate {k:.3e} 1/s, "
              f"length after 1e6 s {length:.3e} nm")
    print(f"Length error factor sqrt(F): {np.sqrt(factor):.3f}")
    print(f"Flux ratio, scaled cosine: {scaled:.3f}")
    print(f"Scaled-cosine formula: {scaled_formula:.3f}")
    print(f"Barrier error for factor 2: {tolerance:.4f} eV")
    print(f"h nu/kT: {const.h*nu/(const.e*kt):.3f}")

# The headline numbers, from the formula
assert round(error_factor(300.0)) == 48
assert round(error_factor(1000.0), 1) == 3.2

# Temperature at which the error is tenfold
t_ten = DELTA / (KB * np.log(10))
ratio_ten = flux_rate(t_ten) / flux_rate(t_ten, b_coef=DELTA)
assert abs(ratio_ten / 10 - 1) < 0.01

# Prefactor adjusted to give the right rate at 1000 K
refit = np.exp(DELTA / KB * (1 / 300.0 - 1 / 1000.0))
refit_measured = measured[300.0] / measured[1000.0]
assert abs(refit_measured / refit - 1) < 0.01

# Master equation on a chain: unit one-way rate, unit spacing
sites = np.arange(-30, 31)
n = len(sites)
generator = np.diag(np.ones(n - 1), 1) + np.diag(np.ones(n - 1), -1)
generator -= np.diag(generator.sum(axis=0))
elapsed = 3.0
population = expm(generator * elapsed)[:, n // 2]
d_chain = (population @ sites ** 2) / (2 * elapsed)
assert abs(d_chain - 1) < 1e-8

print("--- Consequences ---")
print(f"Temperature of tenfold error: {t_ten:.1f} K")
print(f"Flux ratio at that temperature: {ratio_ten:.3f}")
print(f"Error at 300 K after refit at 1000 K: {refit:.2f}")
print(f"Same, from flux rates: {refit_measured:.2f}")
print(f"D/(k a^2) from master equation: {d_chain:.6f}")
print("all tests passed")
```

It prints:

```
Model: A = 1.0 eV, mass = 16 u, a = 3.0 angstrom
Barrier error: 0.1 eV
Boltzmann constant: 8.617333e-05 eV/K
Attempt frequency: 5.788e+12 1/s
--- T = 300 K ---
kT: 0.02585 eV
delta/kT: 3.8682
F = exp(delta/kT): 47.855
Flux ratio, barrier 1.0 to 1.1 eV: 47.761
Flux ratio, barrier 0.9 to 1.0 eV: 47.759
ln(Z ratio), quadrature: -0.00197
ln(Z ratio), leading order: -0.00194
Harmonic rate, 1.0 eV: 9.189e-05 1/s
Barrier 0.9 eV: rate 4.360e-03 1/s, length after 1e6 s 2.801e+01 nm
Barrier 1.0 eV: rate 9.128e-05 1/s, length after 1e6 s 4.054e+00 nm
Barrier 1.1 eV: rate 1.911e-06 1/s, length after 1e6 s 5.865e-01 nm
Length error factor sqrt(F): 6.918
Flux ratio, scaled cosine: 45.600
Scaled-cosine formula: 45.628
Barrier error for factor 2: 0.0179 eV
h nu/kT: 0.926
--- T = 1000 K ---
kT: 0.08617 eV
delta/kT: 1.1605
F = exp(delta/kT): 3.191
Flux ratio, barrier 1.0 to 1.1 eV: 3.169
Flux ratio, barrier 0.9 to 1.0 eV: 3.167
ln(Z ratio), quadrature: -0.00697
ln(Z ratio), leading order: -0.00646
Harmonic rate, 1.0 eV: 5.281e+07 1/s
Barrier 0.9 eV: rate 1.633e+08 1/s, length after 1e6 s 5.422e+06 nm
Barrier 1.0 eV: rate 5.157e+07 1/s, length after 1e6 s 3.047e+06 nm
Barrier 1.1 eV: rate 1.627e+07 1/s, length after 1e6 s 1.711e+06 nm
Length error factor sqrt(F): 1.786
Flux ratio, scaled cosine: 3.036
Scaled-cosine formula: 3.043
Barrier error for factor 2: 0.0597 eV
h nu/kT: 0.278
--- Consequences ---
Temperature of tenfold error: 504.0 K
Flux ratio at that temperature: 9.966
Error at 300 K after refit at 1000 K: 15.00
Same, from flux rates: 15.07
D/(k a^2) from master equation: 1.000000
all tests passed
```
